# How a Vacancy Profile Keeps Silicon Surfaces Free of Oxide Precipitates: a numerical check

```python
"""Why rapid thermal annealing gives silicon a precipitate-free surface zone.

Result under test: a hot soak sets a flat vacancy excess; cooling depletes it
near the faces; oxygen traps immobilise the rest; oxide nuclei then form only in
the vacancy-rich bulk, while oxygen itself has hardly moved.

Symbols: V, I = free vacancy and self-interstitial concentrations (cm^-3);
K = bound/free vacancy ratio, b = 1 + K; excess = b*V - I (conserved locally);
D = diffusivity (cm^2/s); g = driving energy per SiO2 unit in units of kT;
gamma = vacancies absorbed per SiO2 unit. Lengths are in cm unless named _um or _nm; zone depths are in um.
Material parameters are rough illustrative values for silicon; the equilibrium
product D_I*I exceeds the one from self-diffusion, increasingly so on cooling,
which overstates the interstitial loss and deepens the zone.
"""
import numpy as np
from scipy.constants import k as k_joule, e as charge
from scipy.integrate import solve_ivp, quad, trapezoid
from scipy.optimize import minimize_scalar
from scipy.special import erf

KB = k_joule / charge                  # eV/K
T_MELT, T_BIND = 1685.0, 1293.0        # K; K = 1 at T_BIND
V_MELT, I_MELT, E_FORM = 7.0e14, 5.5e14, 4.0
DV_MELT, EV_MIG = 4.0e-5, 0.45
DI_MELT, EI_MIG = 5.0e-4, 0.20
E_BIND = 3.5                           # eV, effective trapping energy
C_OX = 7.0e17                          # oxygen content, cm^-3
SIGMA = 0.80                           # interface energy, J/m^2
VOL_OX, VOL_SI = 0.045, 0.020          # nm^3 per SiO2 unit, per Si atom
GAMMA = (VOL_OX - VOL_SI) / VOL_SI
WAFER = 775e-4
HALF = WAFER / 2
T_SOAK, T_END, T_NUC = 1523.0, 900.0, 1073.0
SOAK, HOLD, RATE = 30.0, 3600.0, 50.0
NODES = 155


def arrhenius(value, energy, T, T_ref):
    return value * np.exp(-energy / KB * (1 / T - 1 / T_ref))


def defects(T, trap=True, eq_scale=1.0, i_factor=1.0):
    """D_V, D_I, equilibrium V, equilibrium I, b."""
    ratio = arrhenius(1.0, -E_BIND, T, T_BIND) if trap else 0.0
    return (arrhenius(DV_MELT, EV_MIG, T, T_MELT),
            arrhenius(DI_MELT, EI_MIG, T, T_MELT),
            eq_scale * arrhenius(V_MELT, E_FORM, T, T_MELT),
            eq_scale * i_factor * arrhenius(I_MELT, E_FORM, T, T_MELT),
            1.0 + ratio)


def split(excess, v_eq, i_eq, b):
    """Free V and I from the excess under local recombination equilibrium."""
    product = v_eq * i_eq
    v = (excess + np.sqrt(excess**2 + 4 * b * product)) / (2 * b)
    return v, product / v


def divergence(flux, h):
    """Rate of change at interior nodes; the last node is the midplane."""
    out = np.empty_like(flux)
    out[:-1] = -(flux[1:] - flux[:-1]) / h
    out[-1] = 2 * flux[-1] / h
    return out


def evolve(excess, temperature, duration, times=None, injection=1.0, **opts):
    h = HALF / len(excess)

    def rhs(t, y):
        dv, di, v_eq, i_eq, b = defects(temperature(t), **opts)
        v, i = split(y, v_eq, i_eq, b)
        v = np.concatenate(([v_eq / injection], v))
        i = np.concatenate(([i_eq * injection], i))
        return divergence(-(dv * np.diff(v) - di * np.diff(i)) / h, h)

    sol = solve_ivp(rhs, (0, duration), excess, method="LSODA", t_eval=times,
                    rtol=1e-7, atol=1e6, lband=1, uband=1)
    assert sol.success
    return sol.y if times is not None else sol.y[:, -1]


def soak_temp(t):
    return T_SOAK


def nuc_temp(t):
    return T_NUC


def cool(excess, rate, **opts):
    return evolve(excess, lambda t: T_SOAK - rate * t,
                  (T_SOAK - T_END) / rate, **opts)


def surface_excess(T, **opts):
    _, _, v_eq, i_eq, b = defects(T, **opts)
    return b * v_eq - i_eq


def d_oxygen(T):
    return 0.13 * np.exp(-2.53 / (KB * T))


def oxygen_solubility(T):
    return 9.0e22 * np.exp(-1.52 / (KB * T))


def driving(v_free, c_ox=C_OX):
    v_eq = defects(T_NUC)[2]
    return (2 * np.log(c_ox / oxygen_solubility(T_NUC))
            + GAMMA * np.log(v_free / v_eq))


def barrier(g, sigma=SIGMA):
    """Barrier in kT and critical number of SiO2 units."""
    kt = k_joule * T_NUC
    height = 16 * np.pi * sigma**3 * (VOL_OX * 1e-27)**2 / (3 * (g * kt)**2) / kt
    return height, 2 * height / g


def nucleation_rate(v_free, c_ox=C_OX, sigma=SIGMA):
    """Steady Becker-Doering rate, cm^-3 s^-1, from the discrete sum."""
    g = driving(v_free, c_ox)
    total = 0.0
    for n in range(1, 81):
        radius_nm = (3 * n * VOL_OX / (4 * np.pi))**(1 / 3)
        area = 4 * np.pi * (radius_nm * 1e-9)**2
        energy = sigma * area / (k_joule * T_NUC) - n * g
        attach = 4 * np.pi * radius_nm * 1e-7 * d_oxygen(T_NUC) * c_ox / 2
        total = total + np.exp(energy) / (c_ox * attach)
    return 1 / total


x_um = np.arange(1, NODES + 1) * HALF / NODES * 1e4
hold_times = np.concatenate(([0.0], np.geomspace(1.0, HOLD, 60)))
hold_times[-1] = HOLD


def nucleate(excess, sigma=SIGMA, **opts):
    """Nucleus density profile after the hold, and the final excess."""
    history = evolve(excess, nuc_temp, HOLD, times=hold_times, **opts)
    _, _, v_eq, i_eq, b = defects(T_NUC, **opts)
    v, _ = split(history, v_eq, i_eq, b)
    density = trapezoid(nucleation_rate(v, sigma=sigma), hold_times, axis=1)
    return density, history[:, -1]


def zone_depth(depths, density, bulk):
    return np.interp(np.log(0.01 * bulk), np.log(density), depths)


# Effective diffusivity against finite differences of the constrained fluxes
for T in (T_SOAK, 1400.0, T_BIND):
    dv, di, v_eq, i_eq, b = defects(T)
    base, step = 5e12, 5e8
    vp, ip = split(base + step, v_eq, i_eq, b)
    vm, im = split(base - step, v_eq, i_eq, b)
    v, i = split(base, v_eq, i_eq, b)
    numeric = (dv * (vp - vm) - di * (ip - im)) / (2 * step)
    assert abs(numeric / ((dv * v + di * i) / (b * v + i)) - 1) < 1e-4

# Soak: flat final profile and relaxation rate
dv0, di0, v0, i0, b0 = defects(T_SOAK)
excess0 = surface_excess(T_SOAK)
d_eff0 = (dv0 * v0 + di0 * i0) / (b0 * v0 + i0)
rate_formula = np.pi**2 * d_eff0 / WAFER**2
soak_run = evolve(np.zeros(NODES), soak_temp, SOAK, times=[8.0, 12.0, SOAK])
gap = excess0 - soak_run[-1, :2]
rate_solved = np.log(gap[0] / gap[1]) / 4.0
assert abs(rate_solved / rate_formula - 1) < 0.02
after_soak = soak_run[:, -1]
assert np.max(np.abs(after_soak / excess0 - 1)) < 0.01

# Interstitial injection that cancels the vacancy excess
critical_injection = np.sqrt(b0 * v0 / i0)
injected = evolve(after_soak, soak_temp, SOAK, injection=critical_injection)
assert np.max(np.abs(injected)) < 0.01 * excess0

# Vacancy-only limit against the Fourier series in transformed time
theta_v = quad(lambda T: defects(T)[0] / defects(T)[4] / RATE, T_END, T_SOAK)[0]
vacancy_only = cool(np.full(NODES, excess0), RATE, eq_scale=1e-6)
series = sum(4 / (m * np.pi) * np.sin(m * np.pi * x_um * 1e-4 / WAFER)
             * np.exp(-(m * np.pi / WAFER)**2 * theta_v) for m in range(1, 80, 2))
assert np.max(np.abs(vacancy_only / excess0 - series)) < 0.003

# Main cooling run
after_cool = cool(after_soak, RATE)
assert after_cool[-1] < vacancy_only[-1]     # interstitials add to early loss


def full_kinetics(nodes):
    """Free V, bound vacancies and I with finite reaction rates."""
    h = HALF / nodes
    capture = 1e4                            # s^-1

    def rhs(t, y):
        dv, di, v_eq, i_eq, b = defects(T_SOAK - RATE * t)
        v, bound, i = y.reshape(-1, 3).T
        recombine = 4 * np.pi * 3e-8 * (dv + di) * (v * i - v_eq * i_eq)
        trapping = capture * (v - bound / (b - 1))
        flux_v = -dv * np.diff(np.concatenate(([v_eq], v))) / h
        flux_i = -di * np.diff(np.concatenate(([i_eq], i))) / h
        return np.column_stack((divergence(flux_v, h) - recombine - trapping,
                                trapping,
                                divergence(flux_i, h) - recombine)).ravel()

    start = np.tile([v0, (b0 - 1) * v0, i0], nodes)
    sol = solve_ivp(rhs, (0, (T_SOAK - T_END) / RATE), start, method="LSODA",
                    rtol=1e-6, atol=1e6, lband=3, uband=3)
    assert sol.success
    v, bound, i = sol.y[:, -1].reshape(-1, 3).T
    return v + bound - i


kinetic = full_kinetics(31)
reduced = cool(np.full(31, excess0), RATE)
closure_error = np.max(np.abs(kinetic - reduced)) / reduced[-1]
assert closure_error < 0.03

# Nucleation: barrier, critical size and sensitivity to vacancies
_, _, v_nuc, i_nuc, b_nuc = defects(T_NUC)
v_mid = split(after_cool[-1], v_nuc, i_nuc, b_nuc)[0]
g_mid, g_eq = driving(v_mid), driving(v_nuc)
for g in (g_mid, g_eq):
    height, n_crit = barrier(g)

    def minus_energy(r_nm):
        surface = SIGMA * 4 * np.pi * (r_nm * 1e-9)**2 / (k_joule * T_NUC)
        return -(surface - g * 4 * np.pi * r_nm**3 / (3 * VOL_OX))

    best = minimize_scalar(minus_energy, bounds=(0.05, 1.0), method="bounded",
                           options={"xatol": 1e-9})
    assert abs(-best.fun / height - 1) < 1e-5
    assert abs(4 * np.pi * best.x**3 / (3 * VOL_OX) / n_crit - 1) < 1e-3
height_mid, n_mid = barrier(g_mid)
height_eq, n_eq = barrier(g_eq)
exponent = np.log(nucleation_rate(1.01 * v_mid)
                  / nucleation_rate(v_mid / 1.01)) / (2 * np.log(1.01))
assert abs(exponent / (GAMMA * n_mid) - 1) < 0.15

density, after_hold = nucleate(after_cool)
depth = zone_depth(x_um, density, density[-1])

# Could oxygen loss alone make the zone? Uniform vacancies, perfect oxygen sink
theta_o = (d_oxygen(T_SOAK) * SOAK + d_oxygen(T_NUC) * HOLD
           + quad(lambda T: d_oxygen(T) / RATE, T_END, T_SOAK)[0])
fine_um = np.linspace(0.5, 30, 600)
oxygen = C_OX * erf(fine_um * 1e-4 / (2 * np.sqrt(theta_o)))
depth_oxygen = zone_depth(fine_um, nucleation_rate(v_mid, c_ox=oxygen),
                          nucleation_rate(v_mid))
assert depth > 10 * depth_oxygen
hours_needed = theta_o * (depth / depth_oxygen)**2 / d_oxygen(T_SOAK) / 3600
oxygen_lost = 4 * np.sqrt(theta_o / np.pi) / WAFER

# Cooling-rate controls
controls = {}
for q in (5.0, 500.0):
    frozen = cool(after_soak, q)
    dens, _ = nucleate(frozen)
    controls[q] = (frozen[-1], dens[-1], zone_depth(x_um, dens, dens[-1]))
dens_quench, _ = nucleate(after_soak)
depth_quench = zone_depth(x_um, dens_quench, dens_quench[-1])
assert controls[5.0][0] < after_cool[-1] < controls[500.0][0]
assert controls[5.0][1] < 0.05 * density[-1]
assert depth_quench < controls[500.0][2] < depth

# No-trap control
free_cool = cool(after_soak, RATE, trap=False)
free_hold = evolve(free_cool, nuc_temp, HOLD, trap=False)
assert free_cool[-1] < after_cool[-1]
assert abs(free_hold[-1]) < 0.01 * after_hold[-1]

# Sizes of uncertainties and neglected effects
density_low, _ = nucleate(after_cool, sigma=0.75)
density_high, _ = nucleate(after_cool, sigma=0.85)
shifted0 = surface_excess(T_SOAK, i_factor=1.05)
shifted = cool(np.full(NODES, shifted0), RATE, i_factor=1.05)
density_shifted, _ = nucleate(shifted, i_factor=1.05)
radius_end = np.sqrt(VOL_OX * 1e-21 * d_oxygen(T_NUC) * C_OX * HOLD)
units_end = 4 * np.pi * radius_end**3 / (3 * VOL_OX * 1e-21)
consumed = density[-1] * GAMMA * 0.4 * units_end / after_cool[-1]
theta_hold = defects(T_NUC)[0] / b_nuc * HOLD
theta_ramp = quad(lambda T: defects(T)[0] / defects(T)[4] * 6.0, T_END, T_NUC)[0]
assert C_OX < oxygen_solubility(T_SOAK)      # soak dissolves oxide clusters

print(f"wafer {WAFER*1e4:.0f} um; oxygen {C_OX:.1e} cm^-3; sigma {SIGMA:.2f} J/m^2")
print(f"soak {T_SOAK:.0f} K = {T_SOAK-273.15:.0f} C, {SOAK:.0f} s; cooling {RATE:.0f} K/s to {T_END:.0f} K")
print(f"nucleation {T_NUC:.0f} K = {T_NUC-273.15:.0f} C, {HOLD:.0f} s")
print(f"melting-point inputs at {T_MELT:.0f} K: V* {V_MELT:.1e}, I* {I_MELT:.1e} cm^-3")
print(f"  D_V {DV_MELT:.1e}, D_I {DI_MELT:.1e} cm^2/s")
print(f"energies: formation {E_FORM:.2f}, V migration {EV_MIG:.2f}, I migration {EI_MIG:.2f} eV")
print(f"trapping energy {E_BIND:.2f} eV, K=1 at {T_BIND:.0f} K")
print(f"volumes: SiO2 {VOL_OX:.3f}, Si {VOL_SI:.3f} nm^3; gamma {GAMMA:.2f}")
print(f"soak: V* {v0:.3e}, I* {i0:.3e}, excess {excess0:.3e} cm^-3")
print(f"soak: D_V {dv0:.2e}, D_I {di0:.2e}, D_eff {d_eff0:.2e} cm^2/s")
print(f"soak relaxation time: formula {1/rate_formula:.2f} s, solved {1/rate_solved:.2f} s")
print(f"interstitial injection factor cancelling excess: {critical_injection:.3f}")
print(f"soak oxygen: D_O {d_oxygen(T_SOAK):.2e} cm^2/s, solubility {oxygen_solubility(T_SOAK):.2e} cm^-3")
print(f"cooling Theta_V {theta_v:.3e} cm^2, sqrt {np.sqrt(theta_v)*1e4:.0f} um")
print(f"whole-process sqrt(Theta_O) {np.sqrt(theta_o)*1e4:.2f} um; oxygen lost at most {100*oxygen_lost:.2f} %")
print(f"midplane excess after cooling: full {after_cool[-1]:.2e}, vacancy-only {vacancy_only[-1]:.2e} cm^-3")
print(f"full kinetics vs reduced equation, largest difference: {100*closure_error:.2f} % of midplane excess (a much larger share of the local excess inside the zone)")
print("depth um | excess after cooling cm^-3 | nuclei after hold cm^-3 (reduced equation; far too low inside the zone)")
for target in (10, 50, 100, 200, HALF * 1e4):
    j = np.argmin(np.abs(x_um - target))
    print(f"  {x_um[j]:.1f} | {after_cool[j]:.2e} | {density[j]:.2e}")
print(f"nucleation: b {b_nuc:.0f}, V* {v_nuc:.2e}, free midplane V {v_mid:.2e} cm^-3")
print(f"oxygen solubility at nucleation {oxygen_solubility(T_NUC):.2e} cm^-3")
print(f"driving energy g/kT: midplane {g_mid:.2f}, equilibrium vacancies {g_eq:.2f}")
print(f"barrier/kT: midplane {height_mid:.1f}, equilibrium vacancies {height_eq:.1f}")
print(f"critical SiO2 units: midplane {n_mid:.1f}, equilibrium vacancies {n_eq:.1f}")
print(f"d ln J/d ln V: discrete sum {exponent:.2f}, gamma*n_crit {GAMMA*n_mid:.2f}")
print(f"zone depth (1 % of midplane density): {depth:.0f} um")
print(f"zone depth from oxygen loss alone: {depth_oxygen:.1f} um")
print(f"oxygen out-diffusion time for same depth at soak temperature, vacancies kept at midplane value: {hours_needed:.0f} h")
for q, (mid, dens_mid, dep) in controls.items():
    print(f"cooling {q:.0f} K/s: midplane excess {mid:.2e}, nuclei {dens_mid:.2e} cm^-3, depth {dep:.0f} um")
print(f"instant quench: nuclei {dens_quench[-1]:.2e} cm^-3, depth {depth_quench:.0f} um")
print(f"midplane excess after hold: trapped {after_hold[-1]:.2e} cm^-3")
print(f"traps removed after the soak: after cooling {free_cool[-1]:.2e}, after hold {free_hold[-1]:.1e} cm^-3")
print(f"midplane nuclei, vacancy consumption ignored: sigma 0.75 {density_low[-1]:.1e}, sigma 0.85 {density_high[-1]:.1e} cm^-3")
print(f"I* raised 5 %: midplane excess {shifted[-1]:.2e}, nuclei {density_shifted[-1]:.1e} cm^-3")
print(f"vacancies consumed by growing nuclei in hold (estimate): {100*consumed:.1f} %")
print(f"vacancy diffusion length in hold {np.sqrt(theta_hold)*1e4:.0f} um")
print(f"10 K/min ramp to hold adds {100*theta_ramp/theta_hold:.1f} % to hold vacancy Theta (nucleation during the ramp, a larger effect, is left out)")
print("verified")
```

Output:

```
wafer 775 um; oxygen 7.0e+17 cm^-3; sigma 0.80 J/m^2
soak 1523 K = 1250 C, 30 s; cooling 50 K/s to 900 K
nucleation 1073 K = 800 C, 3600 s
melting-point inputs at 1685 K: V* 7.0e+14, I* 5.5e+14 cm^-3
  D_V 4.0e-05, D_I 5.0e-04 cm^2/s
energies: formation 4.00, V migration 0.45, I migration 0.20 eV
trapping energy 3.50 eV, K=1 at 1293 K
volumes: SiO2 0.045, Si 0.020 nm^3; gamma 1.25
soak: V* 3.737e+13, I* 2.936e+13, excess 8.333e+12 cm^-3
soak: D_V 2.88e-05, D_I 4.32e-04, D_eff 2.05e-04 cm^2/s
soak relaxation time: formula 2.97 s, solved 2.96 s
interstitial injection factor cancelling excess: 1.133
soak oxygen: D_O 5.52e-10 cm^2/s, solubility 8.40e+17 cm^-3
cooling Theta_V 9.678e-05 cm^2, sqrt 98 um
whole-process sqrt(Theta_O) 1.34 um; oxygen lost at most 0.39 %
midplane excess after cooling: full 6.68e+12, vacancy-only 8.24e+12 cm^-3
full kinetics vs reduced equation, largest difference: 2.79 % of midplane excess (a much larger share of the local excess inside the zone)
depth um | excess after cooling cm^-3 | nuclei after hold cm^-3 (reduced equation; far too low inside the zone)
  10.0 | 1.09e+11 | 1.31e-06
  50.0 | 4.34e+11 | 2.13e+01
  100.0 | 1.55e+12 | 1.77e+06
  200.0 | 4.35e+12 | 3.03e+08
  387.5 | 6.68e+12 | 1.88e+09
nucleation: b 628, V* 1.05e+08, free midplane V 1.06e+10 cm^-3
oxygen solubility at nucleation 6.53e+15 cm^-3
driving energy g/kT: midplane 15.12, equilibrium vacancies 9.35
barrier/kT: midplane 23.4, equilibrium vacancies 61.1
critical SiO2 units: midplane 3.1, equilibrium vacancies 13.1
d ln J/d ln V: discrete sum 3.95, gamma*n_crit 3.86
zone depth (1 % of midplane density): 129 um
zone depth from oxygen loss alone: 1.6 um
oxygen out-diffusion time for same depth at soak temperature, vacancies kept at midplane value: 59 h
cooling 5 K/s: midplane excess 2.01e+11, nuclei 7.04e-02 cm^-3, depth 143 um
cooling 500 K/s: midplane excess 8.33e+12, nuclei 5.14e+09 cm^-3, depth 54 um
instant quench: nuclei 5.14e+09 cm^-3, depth 11 um
midplane excess after hold: trapped 6.16e+12 cm^-3
traps removed after the soak: after cooling 5.70e+12, after hold 2.3e+07 cm^-3
midplane nuclei, vacancy consumption ignored: sigma 0.75 1.2e+11, sigma 0.85 1.7e+07 cm^-3
I* raised 5 %: midplane excess 5.28e+12, nuclei 7.2e+08 cm^-3
vacancies consumed by growing nuclei in hold (estimate): 3.5 %
vacancy diffusion length in hold 63 um
10 K/min ramp to hold adds 4.0 % to hold vacancy Theta (nucleation during the ramp, a larger effect, is left out)
verified
```
